# Dresselhaus field as an l = 3 harmonic and Dyakonov-Perel spin relaxation: a program that tests the result

```python
# Result under test: the bulk Dresselhaus term H = gamma * sigma.kappa, with
# kappa_x = kx (ky^2 - kz^2) and cyclic, is a pure l = 3 harmonic, and for weak
# precession between elastic collisions every spin component decays at the rate
#   1/tau_s = (256/105) gamma^2 m^3 E^3 tau_3 / hbar^8,
#   1/tau_l = (1/2) Integral W(mu) [1 - P_l(mu)] dmu   (mu = cosine of angle).
# gamma: Dresselhaus constant, m: band mass, E: kinetic energy, W: scattering
# kernel, tau_1: momentum (mobility) time, tau_3: third-harmonic time.
# Screened Coulomb kernel: W proportional to 1/(1 - mu + b)^2, b = qs^2/(2 k^2).
# Internal units: eV, nm, ps.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import eval_legendre, expit

HBAR = const.hbar / const.e * 1e12                      # eV ps
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)


def kappa(v):
    x, y, z = v[..., 0], v[..., 1], v[..., 2]
    return np.stack([x * (y**2 - z**2), y * (z**2 - x**2), z * (x**2 - y**2)],
                    axis=-1)


# ---------- harmonic character: symbolic Laplacian ----------
X, Y, Z = sp.symbols("x y z", real=True)


def laplacian(f):
    return sp.expand(sum(sp.diff(f, s, 2) for s in (X, Y, Z)))


for f in (X * (Y**2 - Z**2), Y * (Z**2 - X**2), Z * (X**2 - Y**2)):
    assert laplacian(f) == 0
assert laplacian(X * Y**2) != 0
assert laplacian(X * Y**2 - X * (X**2 + Y**2 + Z**2) / 5) == 0

# ---------- sphere grid, weights sum to one ----------
N_THETA, N_PHI = 12, 24
mu_nodes, mu_weights = np.polynomial.legendre.leggauss(N_THETA)
phi = 2 * np.pi * (np.arange(N_PHI) + 0.5) / N_PHI
MU, PHI = np.meshgrid(mu_nodes, phi, indexing="ij")
SIN = np.sqrt(1 - MU**2)
dirs = np.stack([SIN * np.cos(PHI), SIN * np.sin(PHI), MU], axis=-1).reshape(-1, 3)
weights = np.repeat(mu_weights / 2, N_PHI) / N_PHI
cosines = np.clip(dirs @ dirs.T, -1, 1)


def share(f, l):
    """Fraction of the mean square of f carried by harmonics of order l."""
    part = (2 * l + 1) * eval_legendre(l, cosines) @ (weights * f)
    return np.sum(weights * part**2) / np.sum(weights * f**2)


field = kappa(dirs)
mixed = dirs[:, 0] * dirs[:, 1]**2
share1, share3 = share(field[:, 0], 1), share(field[:, 0], 3)
mixed1, mixed3 = share(mixed, 1), share(mixed, 3)
assert share1 < 1e-12 and abs(share3 - 1) < 1e-12
assert mixed1 > 0.1 and abs(mixed1 + mixed3 - 1) < 1e-12
moments = field.T @ (weights[:, None] * field)
assert np.allclose(moments, np.eye(3) * 4 / 105, atol=1e-13)

# ---------- invariants sigma x (harmonic l) of the tetrahedral group ----------
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:          # keeps the product x y z unchanged
            g = np.zeros((3, 3))
            g[range(3), perm] = signs
            group.append(g)
assert len(group) == 24


def invariant_count(l):
    total = 0.0
    for g in group:
        det = round(np.linalg.det(g))
        axial = det * np.trace(g)
        angle = np.arccos(np.clip((axial - 1) / 2, -1, 1))
        total += axial * det**l * sum(np.cos(m * angle) for m in range(-l, l + 1))
    return total / len(group)


counts = {l: invariant_count(l) for l in (1, 3, 5)}
assert abs(counts[1]) < 1e-10 and abs(counts[3] - 1) < 1e-10

# ---------- angular integrals of the screened Coulomb kernel ----------
gl_x, gl_w = np.polynomial.legendre.leggauss(80)


def angular_numeric(l, b):
    """Integral of (1 - P_l)/(1 - mu + b)^2 over mu; b may be an array."""
    b = np.asarray(b, dtype=float)[..., None]
    return np.sum(gl_w * (1 - eval_legendre(l, gl_x)) / (1 - gl_x + b)**2, axis=-1)


def angular_closed(b):
    """Closed forms of the same integral for l = 1 and l = 3."""
    log = np.log1p(2 / b)
    i1 = log - 2 / (2 + b)
    i2 = 2 - 2 * b * log + 2 * b / (2 + b)
    i3 = 2 - 4 * b + 3 * b**2 * log - 2 * b**2 / (2 + b)
    return i1, 6 * i1 - 7.5 * i2 + 2.5 * i3


def time_ratio(b):
    first, third = angular_closed(b)
    return third / first


for b in (1e-3, 0.05, 0.3, 2.0, 10.0):
    for l, closed in zip((1, 3), angular_closed(b)):
        direct = quad(lambda u: (1 - eval_legendre(l, 1 - u)) / (u + b)**2, 0, 2,
                      points=[min(b, 1), min(10 * b, 1.5)], limit=200)[0]
        assert abs(closed / direct - 1) < 1e-7
narrow = [quad(lambda u: (1 - eval_legendre(l, 1 - u)) * np.exp(-u / 1e-3),
               0, 0.05, limit=200)[0] for l in (1, 3)]
narrow_ratio = narrow[1] / narrow[0]
assert abs(narrow_ratio - 6) < 0.05
assert abs(time_ratio(100.0) - 1) < 0.02

# ---------- worked example: degenerate n-type GaAs, rough parameters ----------
mass, gamma_A3, permittivity = 0.067, 20.0, 12.9
gap, split_off = 1.52, 0.34                     # eV
density_cm3, mobility_cm2, temperature = 1e18, 3000.0, 77.0
gamma = gamma_A3 * 1e-3                         # eV nm^3
density = density_cm3 * 1e-21                   # nm^-3
hb2m = const.hbar**2 / (mass * const.m_e) / const.e * 1e18   # hbar^2/m, eV nm^2
kF = (3 * np.pi**2 * density)**(1 / 3)
EF = hb2m * kF**2 / 2
tau1 = mobility_cm2 * 1e-4 * mass * const.m_e / const.e * 1e12
coupling = 4 * np.pi * COULOMB / permittivity
qs2 = coupling * 1.5 * density / EF
bF = qs2 / (2 * kF**2)
ratio = time_ratio(bF)
tau3 = tau1 / ratio


def dp_rate(energy, tau, g=gamma):
    return 256 / 105 * g**2 * energy**3 * tau / (HBAR**2 * hb2m**3)


rate = dp_rate(EF, tau3)
omega_rms = 2 * gamma * kF**3 / HBAR * np.sqrt(np.trace(moments))
narrowing = omega_rms * tau3

# ---------- full kinetic operator: commutator plus collisions ----------
kernel = 2 / tau1 / angular_numeric(1, bF) / (1 - cosines + bF)**2
collision = kernel * weights[None, :]
collision -= np.diag(collision.sum(axis=1))
residual = collision @ field[:, 0] + field[:, 0] / tau3
assert np.max(np.abs(residual)) * tau3 < 2e-3 * np.max(np.abs(field[:, 0]))


def slow_rates(k, g):
    """Three slowest decay rates of the spin distribution at wave number k."""
    ham = g * np.einsum("ai,ist->ast", kappa(k * dirs), PAULI)
    generator = np.kron(collision, np.eye(3))
    for j in range(3):
        change = -1j / HBAR * (ham @ PAULI[j] - PAULI[j] @ ham)
        column = np.einsum("ist,ats->ai", PAULI, change).real / 2
        for i in range(3):
            idx = np.arange(len(dirs)) * 3
            generator[idx + i, idx + j] += column[:, i]
    return np.sort(-np.linalg.eigvals(generator).real)[:3]


weak = slow_rates(kF, gamma)
assert np.ptp(weak) < 2e-3 * weak.mean()
assert abs(weak.mean() / rate - 1) < 2e-3 + narrowing**2
double = slow_rates(kF * np.sqrt(2), gamma)
energy_power = np.log2(double.mean() / weak.mean())
assert abs(energy_power - 3) < 0.02
strong = {}
for strength in (0.5, 3.0):
    g = gamma * strength / narrowing
    strong[strength] = slow_rates(kF, g)[0] / dp_rate(EF, tau3, g)
assert strong[3.0] < 0.5

# ---------- largest spin splitting on the Fermi sphere ----------
th, ph = np.meshgrid(np.linspace(0, np.pi, 181), np.linspace(0, 2 * np.pi, 361))
fine = np.stack([np.sin(th) * np.cos(ph), np.sin(th) * np.sin(ph), np.cos(th)], -1)
largest = np.linalg.norm(kappa(fine), axis=-1).max()
k110 = kF * np.array([1, 1, 0]) / np.sqrt(2)
levels = np.linalg.eigvalsh(gamma * np.einsum("i,ist->st", kappa(k110), PAULI))
splitting = levels[1] - levels[0]
assert abs(splitting / (2 * gamma * kF**3 * largest) - 1) < 1e-3

# ---------- sizes of neglected effects ----------
kT = const.k * temperature / const.e


def rate_at(energy):
    """Energy-resolved rate, Born energy dependence of tau_3, fixed screening."""
    inverse = (energy / EF)**-1.5 * (angular_numeric(3, bF * EF / energy)
                                     / angular_numeric(3, bF))
    return dp_rate(energy, tau3 / inverse)


total_power = np.log(rate_at(EF * 1.001) / rate_at(EF * 0.999)) / np.log(1.001 / 0.999)
grid = np.linspace(1e-5, EF + 40 * kT, 6001)


def filling(chem):
    return trapezoid(np.sqrt(grid) * expit((chem - grid) / kT), grid)


chem = brentq(lambda c: filling(c) - 2 / 3 * EF**1.5, 0, 2 * EF)
occupation = expit((chem - grid) / kT)
window = np.sqrt(grid) * occupation * (1 - occupation)
thermal = trapezoid(window * rate_at(grid), grid) / trapezoid(window, grid)
E_kane = gap / 2 * (np.sqrt(1 + 4 * EF / gap) - 1)
mass_change = 2 * E_kane / gap
ee_rate = kT**2 / (HBAR * EF)
ey_rate = (EF / gap * split_off / (gap + split_off))**2 / tau1
born_inverse = (2 * np.pi / HBAR * density * kF / (2 * np.pi**2 * hb2m) / 2
                * coupling**2 / (4 * kF**4) * angular_closed(bF)[0])
born_mobility = const.e / (mass * const.m_e) * 1e-12 / born_inverse * 1e4
bohr = hb2m * permittivity / COULOMB

print(f"kappa_x: share of l=1 {abs(share1):.1e}, share of l=3 {share3:.6f}")
print(f"kx ky^2: share of l=1 {mixed1:.4f}, share of l=3 {mixed3:.4f}")
print("Td invariants for l=1,3,5:", [int(round(counts[l])) for l in (1, 3, 5)])
print(f"sphere mean of kappa_x^2/k^6: {moments[0, 0]:.6f}")
print(f"tau1/tau3, narrow exponential kernel of width 0.001: {narrow_ratio:.3f}")
for b in (100.0, 1.0, 1e-2, 1e-4, 1e-8):
    print(f"tau1/tau3, screened Coulomb, b = {b:g}: {time_ratio(b):.3f}")
print(f"input mass: {mass} m_e; gamma: {gamma_A3:.0f} eV A^3")
print(f"input relative permittivity: {permittivity}")
print(f"input gap: {gap} eV; split-off energy: {split_off} eV")
print(f"input density: {density_cm3:.0e} cm^-3; temperature: {temperature:.0f} K")
print(f"input mobility: {mobility_cm2:.0f} cm^2/Vs")
print(f"Fermi wave number: {kF:.4f} nm^-1")
print(f"Fermi energy: {EF*1e3:.2f} meV")
print(f"largest spin splitting (along 110): {splitting*1e3:.3f} meV")
print(f"rms precession rate: {omega_rms:.4f} rad/ps")
print(f"screening wave number: {np.sqrt(qs2):.4f} nm^-1; b = {bF:.4f}")
print(f"tau1: {tau1:.4f} ps; tau1/tau3: {ratio:.3f}; tau3: {tau3:.4f} ps")
print(f"Omega_rms * tau3: {narrowing:.4f}")
print(f"spin relaxation rate: {rate:.5f} ps^-1")
print(f"spin lifetime: {1/rate:.1f} ps = {1e-3/rate:.4f} ns")
print(f"lifetime if tau1 is wrongly used for tau3: {1/dp_rate(EF, tau1):.1f} ps")
print(f"kinetic operator, mean of three slow rates: {weak.mean():.5f} ps^-1")
print(f"kinetic rate / formula - 1: {weak.mean()/rate-1:.1e}")
print(f"relative spread of the three slow rates: {np.ptp(weak)/weak.mean():.1e}")
print(f"energy power at fixed scattering kernel: {energy_power:.4f}")
for strength, value in strong.items():
    print(f"slowest rate / formula at Omega_rms*tau3 = {strength}: {value:.4f}")
print(f"local energy power with Born tau3(E): {total_power:.3f}")
print(f"kT/E_F: {kT/EF:.4f}; chemical potential: {chem*1e3:.2f} meV")
print(f"thermally averaged rate / rate at E_F: {thermal/rate:.3f}")
print(f"thermally averaged spin lifetime: {1/thermal:.1f} ps")
print(f"E_F*tau1/hbar: {EF*tau1/HBAR:.2f}")
print(f"nonparabolic mass increase at E_F: {100*mass_change:.1f} %")
print(f"electron-electron rate estimate * tau3: {ee_rate*tau3:.3f}")
print(f"Elliott-Yafet estimate / Dyakonov-Perel rate: {ey_rate/rate:.4f}")
for g in (10.0, 30.0):
    print(f"lifetime for gamma = {g:.0f} eV A^3: {1/dp_rate(EF, tau3, g*1e-3):.1f} ps")
print(f"Born mobility, singly charged donors only: {born_mobility:.0f} cm^2/Vs")
print(f"density^(1/3) * donor Bohr radius: {density**(1/3)*bohr:.3f}")
print("no test failed")
```

Printed output:

```
kappa_x: share of l=1 3.8e-31, share of l=3 1.000000
kx ky^2: share of l=1 0.4667, share of l=3 0.5333
Td invariants for l=1,3,5: [0, 1, 1]
sphere mean of kappa_x^2/k^6: 0.038095
tau1/tau3, narrow exponential kernel of width 0.001: 5.985
tau1/tau3, screened Coulomb, b = 100: 1.007
tau1/tau3, screened Coulomb, b = 1: 1.490
tau1/tau3, screened Coulomb, b = 0.01: 3.824
tau1/tau3, screened Coulomb, b = 0.0001: 4.878
tau1/tau3, screened Coulomb, b = 1e-08: 5.448
input mass: 0.067 m_e; gamma: 20 eV A^3
input relative permittivity: 12.9
input gap: 1.52 eV; split-off energy: 0.34 eV
input density: 1e+18 cm^-3; temperature: 77 K
input mobility: 3000 cm^2/Vs
Fermi wave number: 0.3094 nm^-1
Fermi energy: 54.42 meV
largest spin splitting (along 110): 0.592 meV
rms precession rate: 0.6083 rad/ps
screening wave number: 0.1966 nm^-1; b = 0.2020
tau1: 0.1143 ps; tau1/tau3: 2.272; tau3: 0.0503 ps
Omega_rms * tau3: 0.0306
spin relaxation rate: 0.01241 ps^-1
spin lifetime: 80.6 ps = 0.0806 ns
lifetime if tau1 is wrongly used for tau3: 35.5 ps
kinetic operator, mean of three slow rates: 0.01241 ps^-1
kinetic rate / formula - 1: 8.1e-05
relative spread of the three slow rates: 1.3e-06
energy power at fixed scattering kernel: 3.0008
slowest rate / formula at Omega_rms*tau3 = 0.5: 1.0065
slowest rate / formula at Omega_rms*tau3 = 3.0: 0.1141
local energy power with Born tau3(E): 3.690
kT/E_F: 0.1219; chemical potential: 53.74 meV
thermally averaged rate / rate at E_F: 1.307
thermally averaged spin lifetime: 61.6 ps
E_F*tau1/hbar: 9.45
nonparabolic mass increase at E_F: 6.9 %
electron-electron rate estimate * tau3: 0.062
Elliott-Yafet estimate / Dyakonov-Perel rate: 0.0302
lifetime for gamma = 10 eV A^3: 322.4 ps
lifetime for gamma = 30 eV A^3: 35.8 ps
Born mobility, singly charged donors only: 5019 cm^2/Vs
density^(1/3) * donor Bohr radius: 1.019
no test failed
```
